# The Relativistic R^(2γ) Law for the Nuclear Size Shift

## 1. Matching the Dirac solutions at the nuclear surface

Take a one-electron ion with nuclear charge number $Z=80$ and spread the nuclear charge uniformly over a sphere of radius $R=7.00$ fm. A numerical solution of the Dirac equation places the 1s level 54.05 eV above its position for a point nucleus. The nonrelativistic formula for the same shift gives 7.80 eV. The dependence on the radius is also different. Near 7 fm the numerical shift grows as $R^{1.61}$, whereas the nonrelativistic shift grows as $R^2$. The main cause of both discrepancies is that close to a heavy nucleus the electron's wave function follows a non-integer power of $r$. The size of the shift also depends on how this power is matched to the solution inside the nucleus.

### The model and its radial equations

The nucleus is fixed and spherical, and the electron moves in its electrostatic potential. Nuclear recoil, nuclear polarization and radiative corrections are left out, so the shift treated here is the field shift alone. Units are $\hbar=m=c=1$, where $m$ is the electron mass. Energies are then in units of $mc^2$ and lengths in reduced Compton wavelengths $\hbar/mc$. With $\xi=Z\alpha$, where $\alpha$ is the fine-structure constant, the potential energy is

$$
V(r)=-\frac{\xi}{r}\quad(r>R),\qquad V(r)=-\frac{\xi}{R}\,v\!\left(\frac rR\right)\quad(r<R). \tag{1}
$$

The function $v(x)$ describes the shape of the charge distribution, and continuity requires $v(1)=1$. The shape is held fixed when $R$ varies. We assume $0<\xi<1$.

The Dirac equation is $(\boldsymbol\alpha\cdot\mathbf p+\beta+V)\psi=E\psi$. For an s state the upper two components are $F(r)\chi$ and the lower two are $-iG(r)\,\sigma_r\chi$. Here $\chi$ is a constant two-component spinor and $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$. The lower and upper rows of the equation read

$$
\boldsymbol\sigma\cdot\mathbf p\,(F\chi)+(V-1-E)(-iG\sigma_r\chi)=0,\qquad
(V+1-E)F\chi+\boldsymbol\sigma\cdot\mathbf p\,(-iG\sigma_r\chi)=0 .
$$

Since $\mathbf p=-i\nabla$, the first term is $\boldsymbol\sigma\cdot\mathbf p\,F\chi=-iF'\sigma_r\chi$. In the second row, the field $G\hat{\mathbf r}$ has no curl, so $\boldsymbol\sigma\cdot\mathbf p\,G\sigma_r\chi=-i\,\nabla\!\cdot(G\hat{\mathbf r})\chi=-i(G'+2G/r)\chi$. Therefore

$$
F'=(E+1-V)G,\qquad G'=-\frac{2G}{r}-(E-1-V)F .
$$

Now set $F=P/r$ and $G=Q/r$, up to a common angular normalization $1/\sqrt{4\pi}$. The derivative of $1/r$ contributes $-P/r^2$ and $-Q/r^2$, and multiplication by $r$ gives

$$
P'=\frac Pr+(E+1-V)Q,\qquad Q'=-\frac Qr-(E-1-V)P . \tag{2}
$$

The radial probability density is $P^2+Q^2$. We call $P$ the large and $Q$ the small function.

### An exact expression for the shift

Let $P_0,Q_0,E_0$ belong to the point nucleus, with potential $-\xi/r$ everywhere, and let $P,Q,E$ belong to the corresponding level of the finite nucleus. For $r>R$ both pairs obey (2) with the same $V$. Differentiate $P_0Q-Q_0P$ and insert (2). The terms with $1/r$ cancel in pairs, leaving

$$
\begin{aligned}
(P_0Q-Q_0P)'={}&(E_0+1-V)Q_0Q-(E-1-V)P_0P\\
&+(E_0-1-V)P_0P-(E+1-V)Q_0Q\\
={}&-(E-E_0)(P_0P+Q_0Q).
\end{aligned}
$$

Integrate from $R$ to infinity. Bound states vanish at infinity, so the left side gives minus the value at $R$. With $\Delta E=E-E_0$,

$$
\Delta E=\frac{[P_0Q-Q_0P]_{r=R}}{\int_R^\infty(P_0P+Q_0Q)\,dr}. \tag{3}
$$

No approximation has been made within the model. The normalization of $P,Q$ is irrelevant because it cancels between numerator and denominator. The numerator measures how far the ratio $Q/P$ at the surface differs from that of the point nucleus, so the task is to find both solutions near $r=R$.

### The two exterior powers

At the surface the magnitude of the potential energy is $\xi/R$. In the example it is about 32 times $mc^2$, while $E+1$ is below 2. To leading order for small $R$ we therefore drop $E\pm1$ beside $\xi/r$ in (2):

$$
P'=\frac Pr+\frac{\xi}{r}Q,\qquad Q'=-\frac Qr-\frac{\xi}{r}P . \tag{4}
$$

Every term now scales in the same way with $r$, so the solutions are powers. Insert $P=Ar^s$, $Q=Br^s$:

$$
(s-1)A=\xi B,\qquad (s+1)B=-\xi A .
$$

The first equation gives $B/A=(s-1)/\xi$. Substitution in the second gives $(s+1)(s-1)=-\xi^2$, so

$$
s=\pm\gamma,\qquad \gamma=\sqrt{1-\xi^2}. \tag{5}
$$

The general exterior solution near the nucleus is a sum of the two powers,

$$
\begin{aligned}
P&=a\,r^{\gamma}+b\,r^{-\gamma},\\
Q&=-\frac1\xi\left[(1-\gamma)\,a\,r^{\gamma}+(1+\gamma)\,b\,r^{-\gamma}\right].
\end{aligned}\tag{6}
$$

The point-nucleus state contains only the power $+\gamma$:

$$
P_0=a\,r^\gamma,\qquad Q_0=-\frac{1-\gamma}{\xi}\,a\,r^\gamma . \tag{7}
$$

For $\gamma\ge\tfrac12$ the other power is excluded because its density $r^{-2\gamma}$ cannot be integrated down to $r=0$. For $\gamma<\tfrac12$ it can be integrated, and a further condition is needed. We then define the point nucleus as the limit $R\to0$ of a finite one. The matching below shows that $b/a$ vanishes in this limit, so (7) applies for all $0<\xi<1$.

The constant $a$ is fixed by the normalization of the point-nucleus state. Since the scale of $P,Q$ is free in (3), we choose it so that the same $a$ appears in (6).

A finite nucleus allows $b\ne0$ because the form (6) is used only for $r>R$ and never reaches the origin. The amount of the second power is decided by the interior.

### The interior solution

For $r<R$ use $x=r/R$. Multiplication of (2) by $R$ gives

$$
\frac{dP}{dx}=\frac Px+[\xi v+R(E+1)]Q,\qquad
\frac{dQ}{dx}=-\frac Qx-[\xi v+R(E-1)]P . \tag{8}
$$

The terms with an explicit $R$ are the mass and energy terms, and they are dropped to leading order. What remains contains $\xi$ and the shape $v$, but not $R$. The ratio $y=Q/P$ then obeys

$$
\frac{dy}{dx}=\frac{1}{P}\frac{dQ}{dx}-\frac{y}{P}\frac{dP}{dx}
=-\frac yx-\xi v-y\left(\frac1x+\xi v y\right)
=-\frac{2y}{x}-\xi v\,(1+y^2). \tag{9}
$$

Regularity at the centre requires $y(0)=0$. The value at the surface,

$$
\rho=y(1)=\left.\frac QP\right|_{r=R}, \tag{10}
$$

is thus a pure number for given $\xi$ and shape.

For a thin charged shell $v=1$, and the interior equations have the solution

$$
P=\sin\xi x,\qquad Q=\cos\xi x-\frac{\sin\xi x}{\xi x}.
$$

The first equation holds because $P/x+\xi Q=\xi\cos\xi x=dP/dx$. For the second, both $dQ/dx$ and $-Q/x-\xi P$ equal $-\xi\sin\xi x-\cos\xi x/x+\sin\xi x/(\xi x^2)$. At the surface

$$
\rho_{\rm shell}=\cot\xi-\frac1\xi . \tag{11}
$$

For a uniformly charged sphere, the charge fraction inside $r$ is $x^3$. Gauss's law gives $dV/dr=\xi x^3/r^2=\xi r/R^3$, and integration with $V(R)=-\xi/R$ gives $v=(3-x^2)/2$. We expand $P=\sum p_kx^k$ in odd powers and $Q=\sum q_kx^k$ in even powers, with $p_1=1$. Comparing coefficients of $x^{k-1}$ gives

$$
(k-1)p_k=\frac\xi2(3q_{k-1}-q_{k-3}),\qquad
(k+1)q_k=-\frac\xi2(3p_{k-1}-p_{k-3}), \tag{12}
$$

where coefficients with an index below those in the series are zero. Since the series are evaluated at $x=1$, $\rho=\sum q_k/\sum p_k$. For $Z=80$, where $\xi=0.583788$, the sum gives $\rho=-0.242446$ for the sphere, while (11) gives $-0.199166$ for the shell.

### Matching

The potential is finite at the surface, so (2) makes $P$ and $Q$ continuous there. It is enough to match their ratio, since the overall scale of the interior solution is free. Setting $Q=\rho P$ in (6) at $r=R$ and multiplying by $\xi$,

$$
-(1-\gamma)aR^\gamma-(1+\gamma)bR^{-\gamma}
=\xi\rho\,(aR^\gamma+bR^{-\gamma}).
$$

Collect the terms with $b$ on one side:

$$
-(1+\gamma+\xi\rho)\,bR^{-\gamma}=(1-\gamma+\xi\rho)\,aR^\gamma .
$$

Hence

$$
\frac ba=-R^{2\gamma}F,\qquad
F=\frac{1-\gamma+\xi\rho}{1+\gamma+\xi\rho}. \tag{13}
$$

From here on $F$ denotes this matching factor; the radial function called $F$ above is not needed again. The exponent $2\gamma$ is the difference between the exponents of the two exterior powers. The interior contributes the number $\rho$ but no power of $R$, since without mass and energy it has no length scale other than $R$ itself.

Now evaluate the numerator of (3) with (6) and (7). The terms in $a^2$ cancel, because that part of $P,Q$ has the same ratio as the point-nucleus state. The rest is

$$
P_0Q-Q_0P=-\frac{ab}{\xi}\left[(1+\gamma)-(1-\gamma)\right]
=-\frac{2\gamma}{\xi}\,ab . \tag{14}
$$

In the denominator, $b\to0$ and $E\to E_0$ as $R\to0$, so $P,Q$ approach $P_0,Q_0$ at every fixed $r$. Near the surface the product of $P_0$ with the $b$ part of $P$ is proportional to $r^\gamma r^{-\gamma}=1$, and the same holds for $Q$. This region therefore adds nothing in the limit. The overlap tends to the normalization integral of the point-nucleus state, which is 1. With $b$ from (13),

$$
\boxed{\;\Delta E=\frac{2\gamma}{\xi}\,a^2F\,R^{2\gamma}\;}\qquad(R\to0). \tag{15}
$$

### The sign of the shift

A spread-out charge attracts less strongly than a point charge, so $\Delta E$ should be positive. This can be read from (9). For a non-negative charge density the charge fraction inside $x$ is $-x^2v'$, which lies between 0 and 1. Thus $v'\ge-1/x^2$, and integration from $x$ to 1 gives $v\le1/x$. Also $v>0$.

The point-nucleus ratio $y_0=-(1-\gamma)/\xi$ is a constant solution of (9) with $v$ replaced by $1/x$. Subtract the two equations and write $d=y-y_0$:

$$
d'=-\frac{2+\xi(y+y_0)}{x}\,d+\xi\left(\frac1x-v\right)(1+y^2).
$$

Near the centre $d\to(1-\gamma)/\xi>0$. The last term is not negative. Multiplying by a positive integrating factor turns the equation into the statement that a positive multiple of $d$ does not decrease. Hence $d$ remains positive. Since (9) makes $y$ negative for $x>0$,

$$
-\frac{1-\gamma}{\xi}<y<0\qquad(0<x\le1). \tag{16}
$$

At $x=1$ this makes $1-\gamma+\xi\rho$ positive and the denominator of $F$ larger than $2\gamma$. Therefore $F>0$, and the level moves up.

## 2. Normalization, limits and size of the shift

The symbols carried over are these. In units $\hbar=m=c=1$, an s electron with radial functions $P$ (large) and $Q$ (small) moves around a nucleus of radius $R$ with $\xi=Z\alpha$ and $\gamma=\sqrt{1-\xi^2}$. The interior potential is $-(\xi/R)v(r/R)$. The normalized point-nucleus state, marked by a subscript 0, behaves as $P_0\to ar^\gamma$ and $Q_0/P_0\to-(1-\gamma)/\xi$ near the origin. The ratio $Q/P$ at the surface, found without mass and energy, is $\rho$. Matching gave the factor $F$ in (13) and the leading shift $\Delta E=(2\gamma/\xi)a^2FR^{2\gamma}$ in (15). What remains is to find $a$.

### The 1s state

Try $P_0=ar^\gamma e^{-\lambda r}$ and $Q_0=-(1-\gamma)P_0/\xi$ in (2) with $V=-\xi/r$. The terms in $1/r$ repeat (5). The constant terms of the two equations give

$$
\lambda=\frac{(1+E_0)(1-\gamma)}{\xi},\qquad
\lambda=\frac{(1-E_0)\,\xi}{1-\gamma}=\frac{(1-E_0)(1+\gamma)}{\xi},
$$

where $\xi^2=(1-\gamma)(1+\gamma)$ was used. Equating them yields $E_0=\gamma$, and then $\lambda=\xi$. The same identity for $\xi^2$ gives

$$
1+\frac{(1-\gamma)^2}{\xi^2}=1+\frac{1-\gamma}{1+\gamma}=\frac{2}{1+\gamma}. \tag{17}
$$

The normalization condition is therefore

$$
1=\frac{2a^2}{1+\gamma}\int_0^\infty r^{2\gamma}e^{-2\xi r}dr
=\frac{2a^2}{1+\gamma}\,\frac{\Gamma(2\gamma+1)}{(2\xi)^{2\gamma+1}},
\qquad
a^2=\frac{(1+\gamma)(2\xi)^{2\gamma+1}}{2\,\Gamma(2\gamma+1)}. \tag{18}
$$

Insert this in (15). The factors $(2\gamma/\xi)(2\xi)/2$ combine to $2\gamma$, and $\Gamma(2\gamma+1)=2\gamma\,\Gamma(2\gamma)$. With ordinary units restored,

$$
\Delta E_{1s}=mc^2\,\frac{1+\gamma}{\Gamma(2\gamma)}
\left(\frac{2\xi R}{\hbar/mc}\right)^{2\gamma}F . \tag{19}
$$

### Higher s states

For an $ns$ state write $P_0=a\,e^{-\lambda r}r^\gamma\sum_kp_kr^k$ and $Q_0$ likewise with coefficients $q_k$. These coefficients are new and unrelated to those in (12). Now $p_0=1$, $q_0=-(1-\gamma)/\xi$ and $\lambda^2=1-E_0^2$. Comparing powers of $r$ in (2) gives, for $k\ge1$,

$$
\begin{aligned}
(\gamma+k-1)p_k-\xi q_k&=\lambda p_{k-1}+(1+E_0)q_{k-1},\\
\xi p_k+(\gamma+k+1)q_k&=\lambda q_{k-1}+(1-E_0)p_{k-1}.
\end{aligned}\tag{20}
$$

Let $\tau=(1-E_0)/\lambda=\lambda/(1+E_0)$. The second right side is $\tau$ times the first. The series ends after $k=n-1$ if the next right sides vanish, that is, if $q_{n-1}=-\tau p_{n-1}$. For $n\ge2$, subtract $\tau$ times the first line from the second at $k=n-1$ and use this ratio:

$$
\xi-(\gamma+n)\tau=\tau(\gamma+n-2)+\xi\tau^2,
\qquad\text{so}\qquad \xi(1-\tau^2)=2\tau(\gamma+n-1).
$$

Since $1-\tau^2=2E_0/(1+E_0)$ and $\tau=\lambda/(1+E_0)$, this is $\xi E_0=\lambda(n-1+\gamma)$. Together with $E_0^2+\lambda^2=1$ it gives

$$
E_0=\frac{n-1+\gamma}{N},\qquad \lambda=\frac{\xi}{N},\qquad
N=\sqrt{(n-1+\gamma)^2+\xi^2}, \tag{21}
$$

which also covers $n=1$. Integrating the squared series term by term gives

$$
\frac1{a^2}=\sum_{i,j=0}^{n-1}(p_ip_j+q_iq_j)\,
\frac{\Gamma(2\gamma+1+i+j)}{(2\lambda)^{2\gamma+1+i+j}} . \tag{22}
$$

The exponent and $F$ are common to all $ns$ states, so the leading shifts are in the ratio of the $a^2$. For $Z=80$ the recurrence gives $a_{2s}^2/a_{1s}^2=0.171$. The nonrelativistic ratio is $1/8$.

### The nonrelativistic limit

For small $\xi$ the ratio $y$ is of order $\xi$. Multiplying (9) by $x^2$ gives $(x^2y)'=-\xi x^2v(1+y^2)$, so

$$
\rho=-\xi\int_0^1x^2v\,dx+O(\xi^3).
$$

The integral can be expressed through the mean square charge radius. Let $n_c(x)$ be the charge density normalized by $\int_0^1n_cx^2dx=1$. Poisson's equation is $(x^2v')'=-x^2n_c$, and $x^2v'=-1$ at the outer edge. Two integrations by parts give

$$
\int_0^1x^2v\,dx=\frac13-\frac13\int_0^1x\,(x^2v')\,dx
=\frac13-\frac13\left(-\frac12+\frac{\langle r^2\rangle}{2R^2}\right)
=\frac12-\frac{\langle r^2\rangle}{6R^2}.
$$

Since $1-\gamma=\xi^2/2+O(\xi^4)$, the terms $\xi^2/2$ cancel in the numerator of $F$. The denominator tends to 2, so

$$
F\to\frac{\xi^2\langle r^2\rangle}{12R^2},\qquad
\Delta E_{1s}\to\frac23\,\xi^4\langle r^2\rangle . \tag{23}
$$

For the uniform sphere $\langle r^2\rangle=3R^2/5$, and the limit is $\tfrac25\xi^4R^2$.

The power law has a simple reading. The electron density near a point nucleus is proportional to $r^{2\gamma-2}$, which grows toward the origin. A nucleus of radius $R$ samples it at $r\sim R$. The nonrelativistic factor $R^2$ is thereby multiplied by $R^{2\gamma-2}$.

### Numbers for Z = 80

The model has $\gamma=0.811906$, and 7.00 fm is $R=0.018127$ reduced Compton wavelengths. With $\rho=-0.242446$,

$$
F=\frac{0.188094-0.141537}{1.811906-0.141537}=0.02787 .
$$

The other factors in (19) are $(1+\gamma)/\Gamma(2\gamma)=2.0213$ and $(2\xi R)^{2\gamma}=1.9104\times10^{-3}$. With $mc^2=510\,999$ eV,

$$
\Delta E_{1s}=510\,999\ {\rm eV}\times2.0213\times1.9104\times10^{-3}\times0.02787
\approx55.0\ {\rm eV}.
$$

The nonrelativistic value $\tfrac25\xi^4R^2$ is 7.80 eV, smaller by a factor 7.05. This factor can be divided into three parts. The change of power contributes $(2\xi R)^{2\gamma-2}=4.26$. The ratio of $F$ to its small-$\xi$ form $\xi^2/20$ contributes 1.64. The prefactor contributes $2.0213/2=1.01$. The split depends on taking $1/(2\xi)$ as the length in the power. The growth of the density itself follows from (17) and (18): at $r=R$ the point-nucleus Dirac density exceeds the nonrelativistic one by $2(2\xi R)^{2\gamma-2}/\Gamma(2\gamma+1)=5.86$. Most of the enhancement therefore comes from the growth of the density toward the nucleus.

The numerical eigenvalue retains mass and energy everywhere. The decaying exterior solution is integrated inward from $r=30/\lambda$ by an eighth-order Runge–Kutta method in $\ln r$. The interior solution is the power series of (8). The energy is adjusted by the secant method until the ratios $Q/P$ agree at $R$. This gives 54.05 eV, so the leading formula is 1.75 % too high relative to the numerical value. For 2s the formula gives 9.41 eV and the same numerical method 9.23 eV.

The shape enters through $F$. At equal $R$, the shell has $F=0.04236$, which is 1.52 times the value for the sphere. At equal $\langle r^2\rangle$ the shell radius is smaller by $\sqrt{3/5}$, and the ratio of the leading shifts becomes $1.52\times(3/5)^\gamma=1.004$. In this case the mean square radius accounts for nearly all of the shape dependence.

### Corrections to the power law

Three approximations led to (15). Dropping mass and energy outside and inside gives relative corrections of order $R$. Replacing the overlap in (3) by 1 neglects terms of order $b$, hence of relative order $R^{2\gamma}$. For $\gamma>\tfrac12$, which means $\xi<\sqrt3/2$, the first kind dominates as $R\to0$. For $\gamma<\tfrac12$ the second does. Near $\gamma=\tfrac12$, that is $Z\approx119$, the two orders merge and neither power is reached at accessible radii. For $Z=118$ and the sphere, the relative deviation from (19) falls only as about $R^{0.93}$ between $R=10^{-4}$ and $10^{-6}$. As $\xi\to1$, $\gamma$ tends to zero and the expansion in small $R$ loses its use.

At small $\xi$ the neglect of $R(E+1)$ beside $\xi v$ in (8) might seem to require $R\ll\xi$. The effect on the shift is weaker. In the equation for $y$ this term multiplies $y^2\sim\xi^2$, and it changes $\xi\rho$ by an amount of order $\xi^3R$. The numerator of $F$ is of order $\xi^2$, so the relative change is of order $\xi R$.

For $Z=80$ and the sphere, the numerical 1s shift lies below (19) by 0.094 % at $R=0.001$ and by 0.947 % at $R=0.01$, relative to the formula. The deviation is nearly proportional to $R$. It also changes the local exponent. If the shift is proportional to $R^{2\gamma}(1-cR)$, then

$$
\frac{d\ln\Delta E}{d\ln R}=2\gamma-\frac{cR}{1-cR}. \tag{24}
$$

At 7 fm the numerical shift is 1.72 % below the formula, so $cR\approx0.0172$ and $cR/(1-cR)\approx0.0175$. The exponent should then be about $1.6238-0.0175\approx1.606$. The numerical eigenvalues at 7.00 and 7.01 fm give 1.606. This accounts for the exponent quoted at the beginning.

At smaller radii the exponent comes closer to $2\gamma$. The following values are obtained from the numerical 1s shifts at $R=0.001$ and $R=0.002$:

| $Z$ | $2\gamma$ | numerical exponent |
|---|---|---|
| 40 | 1.9129 | 1.9123 |
| 60 | 1.7981 | 1.7972 |
| 80 | 1.6238 | 1.6225 |
| 100 | 1.3675 | 1.3652 |

### Why first-order perturbation theory is not enough

The difference between the finite and point potentials is $\delta V=\xi/r-\xi v/R$ inside the nucleus. First-order theory averages it over the point-nucleus density, which by (17) is $2a^2r^{2\gamma}/(1+\gamma)$ near the origin:

$$
\Delta E^{(1)}=\frac{2\xi a^2R^{2\gamma}}{1+\gamma}
\int_0^1\left(\frac1x-v\right)x^{2\gamma}dx . \tag{25}
$$

For the sphere the integral is $1/(2\gamma)-3/[2(2\gamma+1)]+1/[2(2\gamma+3)]$. The power of $R$ is correct, but for $Z=80$ the result is 69.6 eV, which is 1.27 times the leading formula.

The reason is that the wave function inside the nucleus changes by a finite factor even as $R\to0$. The potential change is of order $\xi/R$ over a distance $R$, and the product $\xi$ does not shrink with $R$. From (6), (7) and (13), the surface values obey

$$
\frac{P(R)}{P_0(R)}=1+\frac ba R^{-2\gamma}=1-F,\qquad
\frac{Q(R)}{Q_0(R)}=\frac{-\xi\rho}{1-\gamma}\,(1-F). \tag{26}
$$

For $Z=80$ these limits as $R\to0$ are 0.972 and 0.732. At 7 fm, with both solutions scaled to the same decaying tail, the values are about 0.967 and 0.726. The small function loses about a quarter of its point-nucleus value.

The direction of the error follows as well. If the derivation of (3) is repeated from $r=0$ with the two different potentials, the derivative of $P_0Q-Q_0P$ becomes $(\delta V-\Delta E)(P_0P+Q_0Q)$. The boundary terms vanish at both ends, so

$$
\Delta E=\frac{\int_0^R\delta V\,(P_0P+Q_0Q)\,dr}{\int_0^\infty(P_0P+Q_0Q)\,dr}. \tag{27}
$$

First-order theory replaces $P,Q$ by $P_0,Q_0$. To leading order, the interior equations give

$$
\frac{d}{dx}\ln\frac{P}{P_0}=\xi\left(vy-\frac{y_0}{x}\right)\ge0,\qquad y_0=-\frac{1-\gamma}{\xi},
$$

because $v\le1/x$ and $y_0<y<0$ by (16). Thus $P/P_0$ increases outward or stays constant, and inside the nucleus it does not exceed its surface value $1-F$. The ratio $Q/Q_0=(y/y_0)(P/P_0)$ is smaller still. Since $\delta V\ge0$, first-order theory overestimates the leading shift for every non-negative charge distribution treated here.

### A small change of radius

For two nuclei of the same charge and shape, differentiation of (15) gives

$$
\delta E=2\gamma\,\Delta E\,\frac{\delta R}{R}
=\gamma\,\Delta E\,\frac{\delta\langle r^2\rangle}{\langle r^2\rangle}. \tag{28}
$$

The second form uses $\langle r^2\rangle\propto R^2$ at fixed shape. In the example, an increase from 7.00 to 7.01 fm raises the 1s level by

$$
\delta E=1.6238\times55.0\ {\rm eV}\times\frac{0.01}{7.00}=0.128\ {\rm eV}.
$$

The difference of the two numerical eigenvalues is 0.124 eV. The formula is about 3 % too high relative to this value, because both the shift and the exponent in (28) are slightly too large. If the shape changes along with the radius, $F$ changes too, and its variation must be added to (28).

Numbers in the example were calculated in double precision.
